\section*{Self-imaging lengths of a multimode interference guide}

\textbf{Lecturer:} Take a guide of effective width $W$ and index $n$, with a scalar field that vanishes at $x=0$ and $x=W$. There is no loss, $\lambda$ is the vacuum wavelength, and waves vary as $e^{i(\beta z-\omega t)}$. The modes are $\sin(q\pi x/W)$ with $q=1,2,\dots$. With $k=2\pi n/\lambda$,
\begin{equation}
\beta_q=\sqrt{k^2-\left(\frac{q\pi}{W}\right)^2}\;\to\; k-\frac{q^2\pi^2}{2kW^2}=k-\frac{\pi\lambda q^2}{4nW^2}.
\end{equation}
The arrow is the paraxial premise: the root is replaced by its first-order expansion in $(q\pi/W)^2$ for every mode.

\textbf{Student:} Where does the beat length enter?

\textbf{Lecturer:} It is the length over which the two lowest modes slip by $\pi$:
\begin{equation}
L_\pi=\frac{\pi}{\beta_1-\beta_2}=\frac{4nW^2}{3\lambda},\qquad \beta_q=k-\frac{\pi q^2}{3L_\pi}.
\end{equation}
Let the input be $F(x)=\sum_q a_q\sin(q\pi x/W)$. This series also defines $F$ outside the guide, where it is odd and has period $2W$. Dropping the common factor $e^{ikz}$,
\begin{equation}
E(x,z)=\sum_{q\ge1}a_q\,e^{-i\varphi q^2}\sin\frac{q\pi x}{W},\qquad \varphi=\frac{\pi z}{3L_\pi}.
\end{equation}

\textbf{Student:} Those are quadratic phases. I see scrambling, not images.

\textbf{Lecturer:} An image is a shifted copy, and a shift gives phases linear in $q$. So I write the quadratic phase as a sum of linear ones. Put $\varphi=\pi/M$ with integer $M\ge1$, and define
\begin{equation}
t=s-\frac M2,\quad c_t=e^{i\pi t^2/M},\quad G=\sum_{s=0}^{M-1}c_t .
\end{equation}
Raising $s$ by $M$ multiplies $c_t$ by $e^{i\pi(2t+M)}=e^{2\pi i s}=1$, so $c_t$ has period $M$ in $s$. Since $t^2-2qt=(t-q)^2-q^2$,
\begin{equation}
\sum_{s=0}^{M-1}c_t\,e^{-2\pi iqt/M}=e^{-i\pi q^2/M}\sum_{s=0}^{M-1}c_{t-q}=G\,e^{-i\pi q^2/M}.
\end{equation}
The last step holds because a sum over a full period does not change when $s$ is shifted by the integer $q$.

\textbf{Student:} You will divide by $G$. What if it is zero?

\textbf{Lecturer:} Sum the squared modulus of both sides over $q=0,\dots,M-1$. Orthogonality of the exponentials gives $M\sum_s|c_t|^2=M^2$ on the left, and the right gives $M|G|^2$. Hence $|G|=\sqrt M$. The identity holds for $q$ and $-q$ alike, so it applies to both exponentials in each sine:
\begin{equation}
E\!\left(x,\frac{3L_\pi}{M}\right)=\frac1G\sum_{s=0}^{M-1}c_t\,F\!\left(x-\frac{2tW}{M}\right).
\end{equation}

\subsection*{General excitation}

\textbf{Lecturer:} Set $M=N$. The field is a sum of $N$ shifted copies of $F$, each with amplitude of modulus $1/\sqrt N$, whatever the input.

\textbf{Student:} But $F$ lives on a period $2W$. How many images lie inside the guide?

\textbf{Lecturer:} Let the input be one narrow lobe, placed so that the output lobes are disjoint and clear of the walls. Each copy of $F$ carries the lobe and its sign-reversed mirror lobe, so there are $2N$ lobes per period. The output is odd, so half of them lie in $0<x<W$. That makes $N$ images, direct or mirrored, each with power fraction $1/N$, at $z=3L_\pi/N$.

\subsection*{Paired and symmetric excitation}

\textbf{Student:} Then why would a special input shorten the device? The modes travel as before.

\textbf{Lecturer:} Because some images cancel. Let the input be a narrow even lobe $g(x-x_0)$. Per period, $F$ consists of $g(x-x_0)-g(x+x_0)$, and
\begin{equation}
a_q\propto\hat g_q\sin\frac{q\pi x_0}{W},\qquad \hat g_q=\int g(u)\cos\frac{q\pi u}{W}\,du .
\end{equation}
Paired excitation has $x_0=W/3$, so $q=3,6,9,\dots$ are absent. Symmetric excitation has $x_0=W/2$, so all even $q$ are absent. Use $M=3N$ in the first case and $M=4N$ in the second, and set $D=Mx_0/W$, which is $N$ or $2N$.

The positive lobe of copy $t$ sits at $x_0+2tW/M$. The negative lobe of copy $t+D$ sits at $-x_0+2(t+D)W/M$, which is the same place. Their joint amplitude is
\begin{equation}
A=\frac{c_t-c_{t+D}}{G}=\frac{c_t}{G}\left[1-e^{i\pi(2tD+D^2)/M}\right].
\end{equation}
With $\ell=s-N$, the phase in the exponential and the position $x_\ell$ become
\begin{equation}
\mbox{paired: }\ \frac{2\pi\ell}{3},\quad x_\ell=\frac{2\ell W}{3N};\qquad
\mbox{symmetric: }\ \pi\ell,\quad x_\ell=\frac{\ell W}{2N}.
\end{equation}

\textbf{Student:} So every third lobe dies in the paired case, and every second one in the symmetric case.

\textbf{Lecturer:} Yes. For the survivors the bracket has modulus $\sqrt3$ or $2$, so
\begin{equation}
|A|=\frac{\sqrt3}{\sqrt{3N}}=\frac1{\sqrt N}\quad\mbox{or}\quad |A|=\frac{2}{\sqrt{4N}}=\frac1{\sqrt N}.
\end{equation}
Now count those inside the guide. In the paired case $0<\ell<3N/2$ contains $N$ integers that are not multiples of 3. In the symmetric case $0<\ell<2N$ contains $N$ odd integers. If the lobe is narrower than the smallest spacing, $2W/(3N)$ or $W/N$, the images are disjoint and each carries power fraction $1/N$. The lengths $3L_\pi/M$ are $L_\pi/N$ and $3L_\pi/(4N)$.

\subsection*{Why nothing shorter works}

\textbf{Student:} You showed that images form there. You have not shown that they form there \emph{first}.

\textbf{Lecturer:} Fair. Call an output an $N$-fold image if its positions and amplitudes do not depend on the input profile. For general excitation this means $N$ shifts that serve every input. For the special inputs it means $N$ lobes that serve every narrow even $g$, and for each $q$ some such $g$ has $\hat g_q\neq0$. Both demands read
\begin{equation}
e^{-i\varphi q^2}B(q)=\sum_{j=1}^{K}d_j\,e^{-iq\alpha_j},\qquad q\ge1,
\end{equation}
with $B=1$, $K=N$ in the general case, and $B=\sin q\theta$, $\theta=\pi x_0/W$, $K=2N$ for the special inputs. There $K$ counts the $N$ lobes and their mirror partners.

Let $\gamma_j$ be the coefficients of the polynomial $\prod_{j=1}^{K}(Z-e^{-i\alpha_j})=\sum_{j=0}^K\gamma_jZ^j$. Its constant term $\gamma_0$ is nonzero. Applied to the right side, with $Z$ acting as $q\to q+1$, the polynomial gives zero. The left side must then obey, after division by $e^{-i\varphi q^2}$,
\begin{equation}
\sum_{j=0}^{K}\gamma_j\,e^{-i\varphi j^2}e^{-2i\varphi jq}B(q+j)=0,\qquad q\ge1 .
\end{equation}

\textbf{Student:} Why can't that sum vanish at small $\varphi$?

\textbf{Lecturer:} It is a sum of terms $e^{-i\nu q}$ with $\nu=2\varphi j$, or $\nu=2\varphi j\pm\theta$. These frequencies span an interval of length $2\varphi K+w$, where $w=0$ or $w=2\theta$. Suppose that length is below $2\pi$. The lowest frequency comes from $j=0$ alone and differs from all others modulo $2\pi$. Exponentials with distinct frequencies modulo $2\pi$ are linearly independent, so its coefficient, a nonzero multiple of $\gamma_0$, would have to vanish. That is a contradiction, so
\begin{equation}
2\varphi K+w\ge2\pi .
\end{equation}
General excitation gives $2\varphi N\ge2\pi$. Paired excitation gives $4\varphi N\ge2\pi-2\pi/3$. Symmetric excitation gives $4\varphi N\ge2\pi-\pi$. With $z=3L_\pi\varphi/\pi$, the bounds coincide with the lengths already constructed:
\begin{equation}
z_{\rm general}=\frac{3L_\pi}{N},\qquad z_{\rm paired}=\frac{L_\pi}{N},\qquad z_{\rm symmetric}=\frac{3L_\pi}{4N}.
\end{equation}

\subsection*{A $1\times8$ splitter}

\textbf{Student:} For a silica-on-silicon $1\times8$ splitter I would cut the guide at $3L_\pi/8$.

\textbf{Lecturer:} With one input at the centre you may use the symmetric length. Take $W=100$~$\mu$m as the effective width, $\lambda=1550$~nm, and an assumed guide index $n=1.45$. Then
\begin{equation}
L_\pi=\frac{4nW^2}{3\lambda}=12.47\ \mathrm{mm},\qquad
z_{\rm symmetric}=\frac{3L_\pi}{32}=\frac{nW^2}{8\lambda}=1.169\ \mathrm{mm}.
\end{equation}
Your cut would be at 4.677~mm, four times as long. The eight output guides are centred at odd multiples of $W/16$, so the first lies 6.25~$\mu$m from the wall and the pitch is 12.5~$\mu$m. Each receives one eighth of the power in this model.